# Ordering temperature of a weakly anisotropic or layered two-dimensional magnet: a program that tests the result

```python
"""
Result under test: a square-lattice classical Heisenberg magnet (unit spins,
exchange J, stiffness rho_s = J) with weak easy-axis energy -(K/2) n_z^2, or
with weak interlayer exchange Jp, orders at a temperature that tends to
4 pi rho_s / ln(J/K) (or ln(J/Jp)) for very weak K (Jp).
One-loop estimate, with g = K (power p = 3) or g = Jp (power p = 2), c = p - 1:
    T = 4 pi rho0 / [ ln(32 rho0/g) + c + c ln(4 pi rho0/(c T)) ],
where rho0 = J, or rho0 = J - T/4 with the short-wave loss of stiffness.
Units: J = 1, k_B = 1, lattice constant = 1, unless a label says otherwise.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

PI = np.pi


# ---------- lattice spin-wave integral, one layer and coupled layers ----------
def spin_wave_integral(kappa2):
    """Zone average of 1/(4 - 2cos kx - 2cos ky + kappa2); kx done in closed form."""
    def integrand(ky):
        excess = kappa2 + 4 * np.sin(ky / 2) ** 2
        return 1 / np.sqrt(excess * (excess + 4))
    return quad(integrand, 0, PI, limit=400)[0] / PI


print("Spin-wave integral G (dimensionless): quadrature, ln(32/kappa2)/(4 pi)")
for kappa2 in (1e-2, 1e-4):
    g_num = spin_wave_integral(kappa2)
    g_log = np.log(32 / kappa2) / (4 * PI)
    assert abs(g_num - g_log) < 2e-3
    print(f"  kappa2 = {kappa2:.0e}: {g_num:.5f}, {g_log:.5f}")

layer_ratio = 1e-4
kz_points = (np.arange(200) + 0.5) * PI / 200
g_layers = np.mean([spin_wave_integral(layer_ratio * (2 - 2 * np.cos(kz)))
                    for kz in kz_points])
g_layers_log = np.log(32 / layer_ratio) / (4 * PI)
# midpoint rule on a logarithmic singularity leaves an error of a few 1e-4
assert abs(g_layers - g_layers_log) < 2e-3
print(f"  layers, Jp/J = {layer_ratio:.0e}: {g_layers:.5f}, {g_layers_log:.5f}")


# ---------- stiffness loss from the Hessian of a twisted lattice ----------
def twisted_energy(angles, twist, mass):
    """Energy in the co-rotating frame; angles has shape (..., 2, L, L)."""
    theta, phi = angles[..., 0, :, :], angles[..., 1, :, :]
    energy = 0.5 * mass * (theta ** 2 + phi ** 2)
    for axis, q in ((-1, twist), (-2, 0.0)):
        th2, ph2 = np.roll(theta, -1, axis), np.roll(phi, -1, axis)
        energy = energy - (np.cos(theta) * np.cos(th2) * np.cos(ph2 - phi + q)
                           + np.sin(theta) * np.sin(th2))
    return energy.sum(axis=(-1, -2))


def half_log_det_per_site(twist, mass, size):
    nvar, step = 2 * size * size, 3e-3
    unit = np.eye(nvar) * step
    plus = (unit[:, None, :] + unit[None, :, :]).reshape(nvar, nvar, 2, size, size)
    minus = (unit[:, None, :] - unit[None, :, :]).reshape(nvar, nvar, 2, size, size)
    hessian = (twisted_energy(plus, twist, mass) + twisted_energy(-plus, twist, mass)
               - twisted_energy(minus, twist, mass)
               - twisted_energy(-minus, twist, mass)) / (4 * step ** 2)
    sign, logdet = np.linalg.slogdet(hessian)
    assert sign > 0
    return 0.5 * logdet / size ** 2


size, mass, dq = 5, 0.5, 0.05
stiffness_slope = 2 * (half_log_det_per_site(dq, mass, size)
                       - half_log_det_per_site(0.0, mass, size)) / dq ** 2
k = 2 * PI * np.arange(size) / size
kx, ky = np.meshgrid(k, k)
denominator = 4 - 2 * np.cos(kx) - 2 * np.cos(ky) + mass
slope_formula = -np.mean(1 / denominator) - 0.5 * np.mean((2 - 2 * np.cos(kx)) / denominator)
assert abs(stiffness_slope - slope_formula) < 2e-3
print("Stiffness change per unit T (5x5 lattice, regulator mass 0.5 J):")
print(f"  Hessian {stiffness_slope:.4f}, mode-sum formula {slope_formula:.4f}")

# ---------- loss of magnetization and of anisotropy under fast tilts ----------
variance = 1e-3                       # variance of each transverse component
nodes, weights = np.polynomial.laguerre.laggauss(12)
azimuth = 2 * PI * np.arange(8) / 8
radius = np.sqrt(2 * variance * nodes)[:, None]
along = np.sqrt(1 - radius ** 2) * np.ones_like(azimuth)
across = radius * np.cos(azimuth)


def tilt_average(values):
    return np.sum(weights * values.mean(axis=1))


moment_loss = 1 - tilt_average(along)
anisotropy_loss = 1 - (tilt_average(along ** 2) - tilt_average(across ** 2))
loss_ratio = anisotropy_loss / moment_loss
assert abs(loss_ratio - 3) < 0.01
print(f"Anisotropy loss / moment loss (dimensionless): {loss_ratio:.4f}")


# ---------- one-loop ordering temperature and its test by the flow ----------
def one_loop_temperature(log_inverse_g, power, short_waves):
    """log_inverse_g = ln(J/g)."""
    c = power - 1

    def mismatch(T):
        rho0 = 1 - T / 4 if short_waves else 1.0
        logs = np.log(32 * rho0) + log_inverse_g + c + c * np.log(4 * PI * rho0 / (c * T))
        return T - 4 * PI * rho0 / logs
    return brentq(mismatch, 1e-4, 3.0)


def gap_stops_flow(T, log_inverse_g, power):
    """Integrate stiffness and coupling to long scales; True if k^2 = g/rho is met."""
    def flow(l, state):
        return [-T / (2 * PI), -power * T / (2 * PI * state[0])]

    def gap_reached(l, state):
        return state[1] - np.log(state[0]) - np.log(32) + 2 * l

    def stiffness_lost(l, state):
        return state[0] - 0.01
    gap_reached.terminal = stiffness_lost.terminal = True
    result = solve_ivp(flow, (0, 2 * PI / T), [1.0, -log_inverse_g], max_step=0.05,
                       rtol=1e-8, atol=1e-10, events=(gap_reached, stiffness_lost))
    return len(result.t_events[0]) > 0


for power in (3, 2):
    for g in (1e-2, 1e-4):
        t_star = one_loop_temperature(-np.log(g), power, False)
        assert gap_stops_flow(0.99 * t_star, -np.log(g), power)
        assert not gap_stops_flow(1.01 * t_star, -np.log(g), power)

print("Approach to the leading law: T* ln(J/K)/(4 pi J), dimensionless")
previous = 0.0
for log_inverse in (np.log(1e2), np.log(1e4), np.log(1e8), 1e2, 1e3, 1e4):
    approach = one_loop_temperature(log_inverse, 3, True) * log_inverse / (4 * PI)
    assert previous < approach < 1
    previous = approach
    print(f"  ln(J/K) = {log_inverse:9.2f}: {approach:.4f}")
assert previous > 0.99


# ---------- spin-wave gaps from linearized precession ----------
def uniform_gap(K, orientation):
    """Lowest k=0 frequency times S; orientation +1 ferro, -1 antiferro."""
    def velocity(v):
        n1 = np.array([v[0], v[1], np.sqrt(1 - v[0] ** 2 - v[1] ** 2)])
        n2 = np.array([v[2], v[3], orientation * np.sqrt(1 - v[2] ** 2 - v[3] ** 2)])
        zhat = np.array([0, 0, 1.0])
        grad1 = -4 * orientation * n2 - K * n1[2] * zhat
        grad2 = -4 * orientation * n1 - K * n2[2] * zhat
        return np.concatenate([np.cross(n1, grad1)[:2], np.cross(n2, grad2)[:2]])
    h = 1e-5
    jacobian = np.array([(velocity(h * e) - velocity(-h * e)) / (2 * h)
                         for e in np.eye(4)]).T
    return np.min(np.abs(np.linalg.eigvals(jacobian)))


K_gap = 0.01
gap_ferro, gap_antiferro = uniform_gap(K_gap, 1), uniform_gap(K_gap, -1)
assert abs(gap_ferro - K_gap) < 1e-6
assert abs(gap_antiferro - np.sqrt(K_gap * (8 + K_gap))) < 1e-5
print(f"S*gap at K = {K_gap} J: ferro {gap_ferro:.4f} J, antiferro {gap_antiferro:.4f} J")

# ---------- quantum ferromagnet: Bose factors cut the logarithm at T ----------
T_bose, gap_bose = 0.1, 1e-4
bose_integral = quad(lambda x: 1 / np.expm1(x + gap_bose / T_bose), 0, 1,
                     points=[1e-3, 1e-2, 1e-1], limit=200)[0]
bose_integral += quad(lambda x: 1 / np.expm1(x + gap_bose / T_bose), 1, 60)[0]
bose_log = np.log(T_bose / gap_bose)
assert abs(bose_integral / bose_log - 1) < 0.01
print(f"Bose integral at T/gap = {T_bose / gap_bose:.0f}: {bose_integral:.4f}, "
      f"ln(T/gap) = {bose_log:.4f}")

# ---------- Monte Carlo of the full anisotropic lattice model ----------
rng = np.random.default_rng(12345)
temperatures = np.array([0.5, 0.6, 0.7, 0.8, 0.9, 1.0])
anisotropies = np.array([0.1, 0.01])
T_rep = np.tile(temperatures, 2)[:, None, None]
K_rep = np.repeat(anisotropies, len(temperatures))[:, None, None]


def mean_square_moment(L, sweeps, burn_in):
    """<m_z^2> for every replica; the two sublattices are stored apart."""
    spins = [np.zeros((3, T_rep.shape[0], L, L // 2)) for _ in range(2)]
    for s in spins:
        s[2] = 1.0
    even_row = (np.arange(L) % 2 == 0)[:, None]
    masks = (even_row, ~even_row)
    total = np.zeros(T_rep.shape[0])

    def field_on(sub):
        o = spins[1 - sub]
        side = np.where(masks[sub], np.roll(o, 1, -1), np.roll(o, -1, -1))
        field = o + side + np.roll(o, 1, -2) + np.roll(o, -1, -2)
        strength = np.sqrt((field ** 2).sum(axis=0)) + 1e-12
        return field / strength, strength

    def accept(sub, new):
        # exchange is already sampled exactly; only the anisotropy is weighed
        old = spins[sub]
        weight = np.exp(K_rep / (2 * T_rep) * (new[2] ** 2 - old[2] ** 2))
        spins[sub] = np.where(rng.random(weight.shape) < weight, new, old)

    for sweep in range(sweeps):
        for sub in (0, 1):            # reflection about the local field
            unit, _ = field_on(sub)
            s = spins[sub]
            accept(sub, 2 * (s * unit).sum(axis=0) * unit - s)
        for sub in (0, 1):            # heat bath in the local field
            unit, strength = field_on(sub)
            b = strength / T_rep
            cosine = 1 + np.log1p(rng.random(b.shape) * np.expm1(-2 * b)) / b
            cosine = np.clip(cosine, -1, 1)
            perp = rng.standard_normal(unit.shape)
            perp -= (perp * unit).sum(axis=0) * unit
            perp *= np.sqrt((1 - cosine ** 2) / (perp ** 2).sum(axis=0))
            accept(sub, cosine * unit + perp)
        if sweep % 2 == 0:            # global rotation, exchange energy unchanged
            q, r = np.linalg.qr(rng.standard_normal((3, 3)))
            q = q * np.sign(np.diag(r))
            rotated = [np.tensordot(q, s, axes=1) for s in spins]
            gain = sum((n[2] ** 2 - s[2] ** 2).sum(axis=(-1, -2))
                       for n, s in zip(rotated, spins))
            exponent = K_rep[:, 0, 0] / (2 * T_rep[:, 0, 0]) * gain
            ok = rng.random(len(gain)) < np.exp(np.minimum(exponent, 0))
            spins = [np.where(ok[:, None, None], n, s) for n, s in zip(rotated, spins)]
        if sweep >= burn_in:
            mz = sum(s[2].sum(axis=(-1, -2)) for s in spins) / L ** 2
            total += mz ** 2
    return total / (sweeps - burn_in)


small = mean_square_moment(16, 1800, 300)
large = mean_square_moment(32, 1800, 300)
ratios = (large / small).reshape(2, -1)
critical_ratio = 2 ** -0.25           # two-dimensional Ising scaling of m^2
print(f"Monte Carlo <mz^2>(L=32)/<mz^2>(L=16); critical value {critical_ratio:.3f}")
print("  T/J:       " + " ".join(f"{T:6.2f}" for T in temperatures))
crossings = []
for K, row in zip(anisotropies, ratios):
    print(f"  K/J={K:5.2f}: " + " ".join(f"{x:6.3f}" for x in row))
    assert row[0] > 0.9 and row[-1] < 0.6
    i = int(np.argmax(row < critical_ratio))
    fraction = (row[i - 1] - critical_ratio) / (row[i - 1] - row[i])
    crossings.append(temperatures[i - 1] + fraction * (temperatures[i] - temperatures[i - 1]))
assert crossings[0] > crossings[1]

# ---------- worked example ----------
J_meV = 5.0
kelvin_per_J = J_meV * 1e-3 * constants.e / constants.k
print(f"J = {J_meV:.1f} meV corresponds to {kelvin_per_J:.2f} K")
# One loop is cut off where its coupling is of order one, so its error is not
# numerical; it must shrink with K, and the allowance is wider for the larger K.
allowed_error = (0.5, 0.3)
relative_errors = []
for K, t_mc, allowed in zip(anisotropies, crossings, allowed_error):
    leading = 4 * PI / np.log(1 / K)
    plain = one_loop_temperature(-np.log(K), 3, False)
    corrected = one_loop_temperature(-np.log(K), 3, True)
    relative_errors.append(corrected / t_mc - 1)
    assert abs(relative_errors[-1]) < allowed
    assert leading > 2 * t_mc
    # denominator 4 pi rho0/T demanded by the simulation, split into its parts
    rho_mc = 1 - t_mc / 4
    needed = 4 * PI * rho_mc / t_mc
    first_log = np.log(32 * rho_mc / K)
    retained = 2 + 2 * np.log(2 * PI * rho_mc / t_mc)
    missing = needed - first_log - retained
    assert abs(missing) < retained
    print(f"K/J = {K}: ordering temperature in units of J")
    print(f"  leading logarithm 4 pi J/ln(J/K):  {leading:.3f}")
    print(f"  one loop, rho0 = J:                {plain:.3f}")
    print(f"  one loop, rho0 = J - T/4:          {corrected:.3f}")
    print(f"  Monte Carlo crossing (rough):      {t_mc:.2f}")
    print(f"  last one-loop value exceeds Monte Carlo by {100 * relative_errors[-1]:.0f} %")
    print(f"  4 pi rho0/T at the crossing: {needed:.1f} = first log {first_log:.1f} "
          f"+ one-loop terms {retained:.1f} + missing {missing:.1f}")
    print(f"  in kelvin: one loop {corrected * kelvin_per_J:.1f} K, "
          f"Monte Carlo {t_mc * kelvin_per_J:.0f} K")
assert abs(relative_errors[1]) < abs(relative_errors[0])
print("Coupled isotropic layers, one loop with rho0 = J - T/4:")
for g in (1e-2, 1e-4):
    t_layers = one_loop_temperature(-np.log(g), 2, True)
    print(f"  Jp/J = {g:.0e}: T = {t_layers:.3f} J = {t_layers * kelvin_per_J:.1f} K")

print("success")
```

Printed output:

```
Spin-wave integral G (dimensionless): quadrature, ln(32/kappa2)/(4 pi)
  kappa2 = 1e-02: 0.64156, 0.64226
  kappa2 = 1e-04: 1.00872, 1.00873
  layers, Jp/J = 1e-04: 1.00843, 1.00873
Stiffness change per unit T (5x5 lattice, regulator mass 0.5 J):
  Hessian -0.5406, mode-sum formula -0.5403
Anisotropy loss / moment loss (dimensionless): 2.9970
Approach to the leading law: T* ln(J/K)/(4 pi J), dimensionless
  ln(J/K) =      4.61: 0.2732
  ln(J/K) =      9.21: 0.4154
  ln(J/K) =     18.42: 0.5706
  ln(J/K) =    100.00: 0.8572
  ln(J/K) =   1000.00: 0.9794
  ln(J/K) =  10000.00: 0.9974
S*gap at K = 0.01 J: ferro 0.0100 J, antiferro 0.2830 J
Bose integral at T/gap = 1000: 6.9083, ln(T/gap) = 6.9078
Monte Carlo <mz^2>(L=32)/<mz^2>(L=16); critical value 0.841
  T/J:         0.50   0.60   0.70   0.80   0.90   1.00
  K/J= 0.10:  1.024  0.998  0.670  0.249  0.267  0.238
  K/J= 0.01:  1.225  0.815  0.346  0.271  0.232  0.261
J = 5.0 meV corresponds to 58.02 K
K/J = 0.1: ordering temperature in units of J
  leading logarithm 4 pi J/ln(J/K):  5.458
  one loop, rho0 = J:                1.120
  one loop, rho0 = J - T/4:          0.894
  Monte Carlo crossing (rough):      0.65
  last one-loop value exceeds Monte Carlo by 38 %
  4 pi rho0/T at the crossing: 16.3 = first log 5.6 + one-loop terms 6.2 + missing 4.5
  in kelvin: one loop 51.9 K, Monte Carlo 38 K
K/J = 0.01: ordering temperature in units of J
  leading logarithm 4 pi J/ln(J/K):  2.729
  one loop, rho0 = J:                0.900
  one loop, rho0 = J - T/4:          0.745
  Monte Carlo crossing (rough):      0.59
  last one-loop value exceeds Monte Carlo by 26 %
  4 pi rho0/T at the crossing: 18.0 = first log 7.9 + one-loop terms 6.4 + missing 3.7
  in kelvin: one loop 43.3 K, Monte Carlo 34 K
Coupled isotropic layers, one loop with rho0 = J - T/4:
  Jp/J = 1e-02: T = 0.874 J = 50.7 K
  Jp/J = 1e-04: T = 0.647 J = 37.5 K
success
```
